# Alignment tensors from residual couplings by singular value decomposition: a numerical check

```python
"""
Result under test: residual dipolar couplings D_k = D_max r_k^T S r_k determine
the alignment tensor S by singular value decomposition (SVD) if the design
matrix has rank 5. Parallel vectors count once, coplanar vectors count at most
three times, and inversion of any vector r_k leaves data and fit unchanged.

Symbols
  r_k    unit vector between two coupled spins, in the molecular frame
  b      unit vector of the magnetic field, in the molecular frame
  S      average of (3 b b^T - 1)/2, symmetric and traceless
  D_max  coupling (Hz) of a pair held parallel to the field; splitting = J + D
  A      design matrix, A_ka = r_k^T E_a r_k, with orthonormal traceless E_a
  K      matrix in the model distribution exp(b^T K b) of field directions
"""
import itertools
import numpy as np

D_MAX = -40000.0      # Hz, model parameter
ERROR = 0.5           # Hz, standard error of each coupling, model parameter
K = 1e-3 * np.array([[4., 3., -2.], [3., -9., 5.], [-2., 5., 5.]])


def unit(rows):
    rows = np.array(rows, dtype=float)
    return rows / np.linalg.norm(rows, axis=1)[:, None]


def p2(x):
    return 1.5 * x**2 - 0.5


# Orthonormal basis of traceless symmetric matrices
BASIS = np.zeros((5, 3, 3))
BASIS[0] = np.diag([-1., -1., 2.]) / np.sqrt(6)
BASIS[1] = np.diag([1., -1., 0.]) / np.sqrt(2)
for a, (i, j) in zip((2, 3, 4), ((0, 1), (0, 2), (1, 2))):
    BASIS[a, i, j] = BASIS[a, j, i] = 1 / np.sqrt(2)
assert np.allclose(np.einsum('aij,bij->ab', BASIS, BASIS), np.eye(5))


def design(r):
    return np.einsum('ki,aij,kj->ka', r, BASIS, r)


def rank(r):
    s = np.linalg.svd(design(r), compute_uv=False)
    return int(np.sum(s > 1e-10 * s[0]))


def fit(r, couplings):
    """Minimum-norm least-squares alignment tensor from the SVD."""
    u, s, vt = np.linalg.svd(design(r), full_matrices=False)
    keep = s > 1e-10 * s[0]
    projections = (u.T @ (couplings / D_MAX))[keep] / s[keep]
    return np.einsum('a,aij->ij', vt[keep].T @ projections, BASIS)


def predict(r, tensor):
    return D_MAX * np.einsum('ki,ij,kj->k', r, tensor, r)


def field_distribution(n):
    """Quadrature directions and normalized weights on the sphere."""
    z, wz = np.polynomial.legendre.leggauss(n)
    phi = 2 * np.pi * np.arange(2 * n) / (2 * n)
    zz, pp = np.meshgrid(z, phi, indexing='ij')
    rho = np.sqrt(1 - zz**2)
    b = np.stack([rho * np.cos(pp), rho * np.sin(pp), zz], -1).reshape(-1, 3)
    w = np.repeat(wz, 2 * n) * np.exp(np.einsum('ni,ij,nj->n', b, K, b))
    return b, w / w.sum()


def tensor_from_definition(n):
    b, w = field_distribution(n)
    return 1.5 * np.einsum('n,ni,nj->ij', w, b, b) - 0.5 * np.eye(3)


field, weight = field_distribution(20)


def averaged_couplings(r):
    """Direct orientational average of P2, without use of a tensor."""
    return D_MAX * (weight @ p2(field @ r.T))


# Test the coupling convention with the full two-spin Hamiltonian (in Hz)
pauli_half = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]]) / 2
spin1 = [np.kron(m, np.eye(2)) for m in pauli_half]
spin2 = [np.kron(np.eye(2), m) for m in pauli_half]
larmor1, larmor2, j_scalar = 400e6, 100e6, 150.0
theta, azimuth = np.radians(35), np.radians(20)
pair = np.array([np.sin(theta) * np.cos(azimuth),
                 np.sin(theta) * np.sin(azimuth), np.cos(theta)])
dipolar = -D_MAX / 2
dot = sum(p @ q for p, q in zip(spin1, spin2))
along1 = sum(c * m for c, m in zip(pair, spin1))
along2 = sum(c * m for c, m in zip(pair, spin2))
hamiltonian = (-larmor1 * spin1[2] - larmor2 * spin2[2] + j_scalar * dot
               + dipolar * (dot - 3 * along1 @ along2))
e = np.linalg.eigvalsh(hamiltonian)
splitting_full = e[0] - e[1] - e[2] + e[3]
splitting_secular = j_scalar + D_MAX * p2(np.cos(theta))
assert abs(splitting_full - splitting_secular) < dipolar**2 / larmor2

# Full-rank example: recover S from directly averaged couplings
raw = [[0, 0, 1], [1, 0, 1], [0, 1, 1], [1, 1, 0], [1, 2, 2], [2, -1, 2]]
vectors = unit(raw)
S_true = tensor_from_definition(20)
assert np.allclose(S_true, tensor_from_definition(30), atol=1e-13)
data = averaged_couplings(vectors)
S_fit = fit(vectors, data)
assert rank(vectors) == 5
assert np.allclose(S_fit, S_true, atol=1e-12)
A = design(vectors)
assert np.allclose(A @ A.T, (vectors @ vectors.T)**2 - 1 / 3)
_, singular, vt_full = np.linalg.svd(A, full_matrices=False)
principal = np.linalg.eigvalsh(S_fit)
principal = principal[np.argsort(abs(principal))]
asymmetry = (principal[0] - principal[1]) / principal[2]

# Error law tested by simulated noise and the normal equations
rng = np.random.default_rng(7)
noisy = data + ERROR * rng.standard_normal((40000, len(data)))
solutions = np.linalg.solve(A.T @ A, A.T @ (noisy / D_MAX).T)
error_simulated = np.std(vt_full @ solutions, axis=1)
error_formula = ERROR / (abs(D_MAX) * singular)
assert np.allclose(error_simulated, error_formula, rtol=0.03)

# Inversion of every subset of vectors; reflection of one vector as control
inversion_change = 0.0
pattern_count = 0
for signs in itertools.product([1, -1], repeat=len(vectors)):
    flipped = vectors * np.array(signs)[:, None]
    assert np.allclose(averaged_couplings(flipped), data, atol=1e-9)
    change = np.max(abs(fit(flipped, data) - S_fit))
    inversion_change = max(inversion_change, change)
    pattern_count += 1
assert inversion_change < 1e-12
reflected = vectors.copy()
reflected[4, 2] *= -1
misfit = predict(reflected, fit(reflected, data)) - data
misfit_rms = np.sqrt(np.mean(misfit**2))
assert misfit_rms > 2 * ERROR

# Parallel vectors and the perpendicular triple
five = vectors[:5]
five_parallel = five.copy()
five_parallel[4] = -five[1]
six_parallel = np.vstack([five, -five[1]])
ranks = [rank(five), rank(five_parallel), rank(six_parallel), rank(np.eye(3))]
assert ranks == [5, 4, 5, 2]

# Coplanar vectors in a tilted plane
u_axis, v_axis, normal = np.array([[2, 1, -2], [2, -2, 1], [1, 2, 2]]) / 3
phi = np.radians([0, 25, 60, 100, 130, 155])
plane = np.outer(np.cos(phi), u_axis) + np.outer(np.sin(phi), v_axis)
frame = np.array([u_axis, v_axis, normal])
S_plane = frame @ S_true @ frame.T
plane_data = averaged_couplings(plane)
harmonic = D_MAX * ((S_plane[0, 0] + S_plane[1, 1]) / 2
                    + (S_plane[0, 0] - S_plane[1, 1]) / 2 * np.cos(2 * phi)
                    + S_plane[0, 1] * np.sin(2 * phi))
assert np.allclose(plane_data, harmonic, atol=1e-9)
assert [rank(plane[:m]) for m in range(1, 7)] == [1, 2, 3, 3, 3, 3]
f = phi[:3]
determinant = np.linalg.det(np.c_[np.ones(3), np.cos(2 * f), np.sin(2 * f)])
assert np.isclose(determinant, 4 * np.sin(f[1] - f[0])
                  * np.sin(f[2] - f[1]) * np.sin(f[2] - f[0]))
S_plane_fit = fit(plane, plane_data)
expected = S_plane.copy()
expected[2, :2] = expected[:2, 2] = 0
assert np.allclose(frame @ S_plane_fit @ frame.T, expected, atol=1e-12)
plane_misfit = np.max(abs(predict(plane, S_plane_fit) - plane_data))
assert plane_misfit < 1e-8
outside = vectors[:1]
outside_true = averaged_couplings(outside)[0]
outside_predicted = predict(outside, S_plane_fit)[0]
assert abs(outside_true - outside_predicted) > 2 * ERROR

# Cones of equally spaced vectors: plane, magic angle and parallel limits
N_CONE = 7
cone_phi = 2 * np.pi * np.arange(N_CONE) / N_CONE
magic = np.degrees(np.arccos(1 / np.sqrt(3)))
cone_results = []
for degrees, cone_rank in ((0, 1), (30, 5), (magic, 4), (88, 5), (90, 3)):
    beta = np.radians(degrees)
    sb, cb = np.sin(beta), np.cos(beta)
    cone = np.c_[sb * np.cos(cone_phi), sb * np.sin(cone_phi),
                 np.full(N_CONE, cb)]
    numeric = np.linalg.svd(design(cone), compute_uv=False)
    formula = np.sqrt(N_CONE) * np.array(
        [np.sqrt(2 / 3) * abs(p2(cb)), abs(sb * cb), abs(sb * cb),
         sb**2 / 2, sb**2 / 2])
    assert np.allclose(numeric, np.sort(formula)[::-1], atol=1e-12)
    assert rank(cone) == cone_rank
    cone_results.append((degrees, rank(cone), numeric))
near_plane_error = ERROR / (abs(D_MAX) * cone_results[3][2][-1])


def row(values, digits=4):
    return ' '.join(f'{x + 0.0:.{digits}f}' for x in values)


print(f'D_max = {D_MAX:.0f} Hz; coupling error = {ERROR} Hz')
print(f'Two-spin test: J = {j_scalar:.0f} Hz, angle = 35 deg')
print(f'  Larmor: {larmor1/1e6:.0f} and {larmor2/1e6:.0f} MHz')
print(f'  splitting, full Hamiltonian: {splitting_full:.2f} Hz')
print(f'  splitting, J + D:            {splitting_secular:.2f} Hz')
print('K (units 1e-3), rows:')
for line in K:
    print('  ' + row(1e3 * line, 1))
print('Vector (before normalization) and coupling in Hz:')
for direction, value in zip(raw, data):
    print(f'  {direction}  {value:.3f}')
print('Singular values of A:', row(singular))
print('Fitted S (units 1e-3), rows:')
for line in S_fit:
    print('  ' + row(1e3 * line))
print(f'Largest |S_fit - S_definition|: {np.max(abs(S_fit-S_true)):.1e}')
print('Principal Sxx Syy Szz (1e-3):', row(1e3 * principal))
print(f'Asymmetry (Sxx-Syy)/Szz: {asymmetry:.4f}')
print('Errors along singular directions (1e-5):')
print('  formula:   ' + row(1e5 * error_formula, 3))
print('  simulated: ' + row(1e5 * error_simulated, 3))
print(f'Inversion patterns tested: {pattern_count}')
print(f'  largest change of S: {inversion_change:.1e}')
print(f'One vector reflected (z -> -z): rms misfit {misfit_rms:.2f} Hz')
print(f'Rank, first five vectors: {ranks[0]}')
print(f'Rank, fifth replaced by minus second: {ranks[1]}')
print(f'Rank, five plus minus second: {ranks[2]}')
print(f'Rank, perpendicular triple: {ranks[3]}')
print(f'Rank, six coplanar vectors: {rank(plane)}')
print('  angles in plane (deg):', row(np.degrees(phi), 0))
print('  couplings (Hz):', row(plane_data, 2))
print(f'  largest misfit in plane: {plane_misfit:.1e} Hz')
print('  lost S_nu, S_nv (1e-3):', row(1e3 * S_plane[2, :2]))
print(f'  coupling along z, true: {outside_true:.2f} Hz')
print(f'  coupling along z, predicted: {outside_predicted:.2f} Hz')
print(f'Cones of {N_CONE} vectors: angle (deg), rank, singular values')
for degrees, cone_rank, values in cone_results:
    print(f'  {degrees:.2f}  {cone_rank}  {row(values)}')
print(f'Weakest-direction error at 88 deg (1e-5): {1e5*near_plane_error:.2f}')
print('finished without a failed check')
```

It prints:

```
D_max = -40000 Hz; coupling error = 0.5 Hz
Two-spin test: J = 150 Hz, angle = 35 deg
  Larmor: 400 and 100 MHz
  splitting, full Hamiltonian: -20110.60 Hz
  splitting, J + D:            -20110.60 Hz
K (units 1e-3), rows:
  4.0 3.0 -2.0
  3.0 -9.0 5.0
  -2.0 5.0 5.0
Vector (before normalization) and coupling in Hz:
  [0, 0, 1]  -39.972
  [1, 0, 1]  -19.937
  [0, 1, 1]  -23.983
  [1, 1, 0]  -3.957
  [1, 2, 2]  -28.391
  [2, -1, 2]  18.658
Singular values of A: 1.2277 1.1439 0.9102 0.5779 0.1477
Fitted S (units 1e-3), rows:
  0.7979 0.5986 -0.4002
  0.5986 -1.7972 0.9985
  -0.4002 0.9985 0.9993
Largest |S_fit - S_definition|: 3.8e-16
Principal Sxx Syy Szz (1e-3): 0.8705 1.4032 -2.2736
Asymmetry (Sxx-Syy)/Szz: 0.2343
Errors along singular directions (1e-5):
  formula:   1.018 1.093 1.373 2.163 8.462
  simulated: 1.021 1.092 1.363 2.165 8.446
Inversion patterns tested: 64
  largest change of S: 0.0e+00
One vector reflected (z -> -z): rms misfit 7.36 Hz
Rank, first five vectors: 5
Rank, fifth replaced by minus second: 4
Rank, five plus minus second: 5
Rank, perpendicular triple: 2
Rank, six coplanar vectors: 3
  angles in plane (deg): 0 25 60 100 130 155
  couplings (Hz): -31.08 -46.85 0.72 71.00 63.13 17.04
  largest misfit in plane: 2.8e-12 Hz
  lost S_nu, S_nv (1e-3): -0.6445 0.8869
  coupling along z, true: -39.97 Hz
  coupling along z, predicted: -1.29 Hz
Cones of 7 vectors: angle (deg), rank, singular values
  0.00  1  2.1602 0.0000 0.0000 0.0000 0.0000
  30.00  5  1.3502 1.1456 1.1456 0.3307 0.3307
  54.74  4  1.2472 1.2472 0.8819 0.8819 0.0000
  88.00  5  1.3213 1.3213 1.0762 0.0923 0.0923
  90.00  3  1.3229 1.3229 1.0801 0.0000 0.0000
Weakest-direction error at 88 deg (1e-5): 13.55
finished without a failed check
```
